\section*{Current-collapse threshold of two ballasted bipolar fingers}

Two identical bipolar fingers connected in parallel have a steady state in which each carries the same current $I$. A finger that becomes warmer than its partner draws more current at the shared base voltage, dissipates more and warms further. Its emitter resistor and the slope of its own junction characteristic oppose this shift. We call \emph{current collapse} the loss of equal sharing at fixed total current: the current of one finger falls and the other finger takes it up. This page derives the threshold, solves it for the current, finds the state that replaces equal sharing, and evaluates the results for a trench-isolated pair on insulator-bonded silicon.

\subsection*{Premises and conventions}

The fingers are numbered $j=1,2$. Temperatures are absolute, $k$ is Boltzmann's constant and $q$ is the positive elementary charge.

\begin{enumerate}
\item \textbf{Circuit.} The fingers are identical npn transistors with a common base terminal and a common collector terminal. Each emitter reaches the common emitter terminal through its own ballast resistor $R_e\ge 0$, which is independent of temperature. The base voltage $V_b$ and the collector voltage $V_{ce}$ are measured from that terminal, so $V_{ce}$ includes the drop across the ballast. Base current is neglected, so the collector and emitter currents of finger $j$ are the same current $I_j$.

\item \textbf{Junction law.} Both fingers are forward active and obey
\begin{equation}
I_j=I_s(T_j)\exp\left(\frac{qV_{be,j}}{kT_j}\right),
\label{eq:junction}
\end{equation}
where $V_{be,j}$ is the voltage across the base-emitter junction and $T_j$ its temperature. The saturation current $I_s$ is a smooth function of temperature and is independent of the collector voltage. The currents follow voltages and temperatures without delay.

\item \textbf{Dissipation.} Each finger lies, together with its ballast, in its own silicon island. The power released in island $j$ is therefore $P_j=V_{ce}I_j$.

\item \textbf{Heat flow.} Each island has a uniform temperature $T_j$ and a heat capacity $C$. It is joined to a heat sink at $T_0$ by a thermal conductance $G_0>0$, and to the other island by a conductance $G_t\ge0$ across the shared trench. The parameters $C$, $G_0$ and $G_t$ are constants.

\item \textbf{Drive.} The collector voltage $V_{ce}>0$ is fixed. The bias circuit sets the common base voltage to whatever value keeps the total current $I_1+I_2=2I$ fixed.
\end{enumerate}

For any pair of quantities $X_1$, $X_2$ we write
\begin{equation}
X_+=\frac{X_1+X_2}{2},\qquad X_-=\frac{X_1-X_2}{2},
\label{eq:modes}
\end{equation}
and call these the common and the differential part. Premise 5 then reads $I_+=I$.

\subsection*{Step 1: self and mutual thermal resistance}

By premises 3 and 4, energy conservation in the two islands gives
\begin{equation}
\begin{aligned}
C\frac{dT_1}{dt}&=V_{ce}I_1-G_0(T_1-T_0)-G_t(T_1-T_2),\\
C\frac{dT_2}{dt}&=V_{ce}I_2-G_0(T_2-T_0)-G_t(T_2-T_1).
\end{aligned}
\label{eq:heat}
\end{equation}
In a steady state these are two linear equations for the temperature rises. Their matrix has diagonal entries $G_0+G_t$, off-diagonal entries $-G_t$ and determinant $G_0(G_0+2G_t)$. Inverting it gives
\begin{equation}
\begin{aligned}
T_1-T_0&=R_{\mathrm{self}}P_1+R_{\mathrm{mut}}P_2,\\
T_2-T_0&=R_{\mathrm{mut}}P_1+R_{\mathrm{self}}P_2,
\end{aligned}
\label{eq:steady}
\end{equation}
with the self and mutual thermal resistances
\begin{equation}
R_{\mathrm{self}}=\frac{G_0+G_t}{G_0(G_0+2G_t)},\qquad
R_{\mathrm{mut}}=\frac{G_t}{G_0(G_0+2G_t)}.
\label{eq:selfmut}
\end{equation}
Their sum and difference are
\begin{equation}
\begin{aligned}
R_+&=R_{\mathrm{self}}+R_{\mathrm{mut}}=\frac{1}{G_0},\\
R_-&=R_{\mathrm{self}}-R_{\mathrm{mut}}=\frac{1}{G_0+2G_t},
\end{aligned}
\label{eq:Rpm}
\end{equation}
so that $R_+\ge R_->0$. These two symbols are defined without the factor $1/2$ of \eqref{eq:modes}. Half the sum and half the difference of the two lines of \eqref{eq:heat} are
\begin{equation}
C\frac{dT_+}{dt}=V_{ce}I_+-\frac{T_+-T_0}{R_+},
\label{eq:heatplus}
\end{equation}
\begin{equation}
C\frac{dT_-}{dt}=V_{ce}I_--\frac{T_-}{R_-}.
\label{eq:heatminus}
\end{equation}
Thus $R_+$ converts the mean power into the mean temperature rise, and $R_-$ converts a power imbalance into a temperature imbalance. The trench conductance cancels from $R_+$ because the heat that one island loses through the shared trench is gained by the other. It enters $R_-$ twice because the temperature difference across that trench is $2T_-$.

\subsection*{Step 2: the electrical response of one finger}

Solving \eqref{eq:junction} for the junction voltage defines the function
\begin{equation}
V_{be}(I,T)=\frac{kT}{q}\ln\frac{I}{I_s(T)}.
\label{eq:vbe}
\end{equation}
Its derivative with respect to current at fixed temperature is the differential resistance of the junction,
\begin{equation}
r=\left(\frac{\partial V_{be}}{\partial I}\right)_T=\frac{kT}{qI}.
\label{eq:r}
\end{equation}
We define $f$ as the fall of the junction voltage per kelvin at fixed current:
\begin{equation}
f=-\left(\frac{\partial V_{be}}{\partial T}\right)_I
=\frac{k}{q}\left[\ln\frac{I_s}{I}+T\,\frac{d\ln I_s}{dT}\right].
\label{eq:f}
\end{equation}
We consider operating points with $f>0$. Both $r$ and $f$ are evaluated at the operating point of the finger, including its self-heating.

Kirchhoff's voltage law, applied from the base terminal through each junction and its ballast to the emitter terminal, gives
\begin{equation}
V_b=V_{be}(I_j,T_j)+R_eI_j,\qquad j=1,2.
\label{eq:kvl}
\end{equation}
Setting $I_1=I_2=I$ in \eqref{eq:steady} makes the two temperatures equal, and the two equations \eqref{eq:kvl} then coincide. An equal-sharing steady state therefore exists at every current, with
\begin{equation}
T=T_0+V_{ce}R_+I,\qquad V_b=V_{be}(I,T)+R_eI.
\label{eq:equal}
\end{equation}
From here on, $T$ without a subscript means this temperature. Since the state exists at every current, the threshold is the point at which it ceases to be stable.

\subsection*{Step 3: small departures from equal sharing}

Write $I_j=I+\delta I_j$ and $T_j=T+\delta T_j$, and let the base voltage change by $\delta V_b$. To first order, \eqref{eq:kvl} with \eqref{eq:r} and \eqref{eq:f} becomes
\begin{equation}
\delta V_b=(r+R_e)\,\delta I_j-f\,\delta T_j,\qquad j=1,2.
\label{eq:linear}
\end{equation}
The left side is the same for both fingers, so it drops out of the difference of the two equations:
\begin{equation}
\delta I_-=\frac{f}{r+R_e}\,\delta T_-.
\label{eq:dIminus}
\end{equation}
Because $f>0$, the warmer finger carries the larger current. Inserting \eqref{eq:dIminus} into \eqref{eq:heatminus} gives a closed equation for the temperature imbalance,
\begin{equation}
\frac{d\,\delta T_-}{dt}=\frac{L_--1}{R_-C}\,\delta T_-,\qquad
L_-=\frac{fV_{ce}R_-}{r+R_e}.
\label{eq:growth}
\end{equation}
The pure number $L_-$ is the gain of the feedback loop. A sustained current imbalance $\delta I_-$ produces the temperature imbalance $V_{ce}R_-\,\delta I_-$, and by \eqref{eq:dIminus} this calls for the current imbalance $L_-\,\delta I_-$.

For the common part, premise 5 gives $\delta I_+=0$, and \eqref{eq:heatplus} reduces to
\begin{equation}
\frac{d\,\delta T_+}{dt}=-\frac{\delta T_+}{R_+C}.
\label{eq:decay}
\end{equation}
A disturbance of the mean temperature therefore decays at every operating point. Meanwhile the base voltage follows it as $\delta V_b=-f\,\delta T_+$, by half the sum of the equations \eqref{eq:linear}.

\subsection*{Step 4: the threshold}

The two temperatures are the dynamical variables of the pair, so every small disturbance is a combination of the two modes \eqref{eq:growth} and \eqref{eq:decay}. The differential mode varies as $\exp[(L_--1)t/(R_-C)]$. Equal sharing is therefore stable for $L_-<1$ and unstable for $L_->1$. Setting $L_-=1$ and writing out $R_-$ and $r$ gives the current-collapse threshold:
\begin{equation}
\boxed{\,fV_{ce}\left(R_{\mathrm{self}}-R_{\mathrm{mut}}\right)=R_e+\frac{kT}{qI}\,}
\label{eq:threshold}
\end{equation}
It holds under premises 1 to 5 for any saturation-current function with $f>0$. Here $I$ is the current of one finger, and $T$ is the junction temperature \eqref{eq:equal}. Both sides are electrical resistances. The left side is the junction voltage that differential heating removes per unit of current imbalance, and the right side is the voltage that the ballast and the junction need to carry that imbalance.

The heat capacity sets the rate at which an imbalance grows or decays, and it is absent from the threshold. As $I\to0$, the resistance $r$ diverges as $1/I$ while $f$ grows logarithmically, so $L_-\to0$ and equal sharing is stable at sufficiently small current. Raising $G_t$ at fixed $G_0$ leaves the state \eqref{eq:equal}, and with it $r$ and $f$, unchanged, while it lowers $R_-$. Closer thermal coupling of the fingers therefore lowers the gain at a given current.

Substituting $T$ from \eqref{eq:equal} splits the junction resistance into $r=kT_0/(qI)+(k/q)V_{ce}R_+$. Solving \eqref{eq:threshold} for the current in the first of these terms gives
\begin{equation}
I_c=\frac{kT_0/q}{fV_{ce}R_--R_e-(k/q)V_{ce}R_+}.
\label{eq:Ic}
\end{equation}
This equation for the threshold current $I_c$ is implicit, because $f$ must be evaluated at $I_c$.

\subsection*{Step 5: the roles of the drive and of the ballast position}

Replace premise 5 for the moment by a fixed base voltage, $\delta V_b=0$. Equations \eqref{eq:dIminus} and \eqref{eq:growth} are unchanged, since $\delta V_b$ cancelled from them. The common current is now free, and \eqref{eq:linear} gives $\delta I_+=f\,\delta T_+/(r+R_e)$. In place of \eqref{eq:decay} we obtain
\begin{equation}
\frac{d\,\delta T_+}{dt}=\frac{L_+-1}{R_+C}\,\delta T_+,\qquad
L_+=\frac{fV_{ce}R_+}{r+R_e}.
\label{eq:voltagedrive}
\end{equation}
Differentiating \eqref{eq:equal} along the equal-sharing states gives
\begin{equation}
\frac{dV_b}{dI}=r+R_e-fV_{ce}R_+=(r+R_e)(1-L_+),
\label{eq:slope}
\end{equation}
so the common mode becomes unstable where the curve $V_b(I)$ turns over. For $G_t>0$ we have $L_+>L_-$, and this turnover occurs at a lower current than \eqref{eq:threshold}. With coupled fingers, the fixed total current of premise 5 is thus what keeps the common mode stable up to the collapse threshold.

Next restore premise 5 and change premise 3, so that the ballast releases its heat directly into the sink. The island then receives $P_j=(V_{ce}-R_eI_j)I_j$, whose derivative with respect to current is $V_{ce}-2R_eI_j$. This derivative replaces $V_{ce}$ in the linearised heat balance, and the threshold becomes
\begin{equation}
f\,(V_{ce}-2R_eI)\,R_-=R_e+\frac{kT}{qI},
\label{eq:outside}
\end{equation}
with $T=T_0+R_+(V_{ce}-R_eI)I$. The rest of this page uses the original premises 1 to 5.

\subsection*{Step 6: solving for the threshold current}

To make $f$ explicit we add a sixth premise, an activated saturation current
\begin{equation}
I_s(T)=I_*\exp\left(-\frac{E_g}{kT}\right)
\label{eq:Is}
\end{equation}
with a constant prefactor $I_*$ and a constant activation energy $E_g$. Equations \eqref{eq:vbe} and \eqref{eq:f} become
\begin{equation}
V_{be}=\frac{E_g}{q}-fT,\qquad f=\frac{k}{q}\ln\frac{I_*}{I}.
\label{eq:model}
\end{equation}
At fixed current the junction voltage now falls linearly with temperature, and $f>0$ means $I<I_*$. Define a resistance scale, a current scale and two ratios:
\begin{equation}
\rho=\frac{k}{q}V_{ce}R_-,\qquad I_h=\frac{T_0}{V_{ce}R_-},\qquad
\mu=\frac{R_+}{R_-},\qquad y=\frac{I_h}{I}.
\label{eq:scales}
\end{equation}
By \eqref{eq:Rpm}, $\mu\ge1$. Since $\rho I_h=kT_0/q$, the two current-dependent terms of \eqref{eq:threshold} are
\begin{equation}
r=\rho\,(y+\mu),\qquad
fV_{ce}R_-=\rho\left(\ln\frac{I_*}{I_h}+\ln y\right).
\label{eq:terms}
\end{equation}
The excess of the left side of \eqref{eq:threshold} over the right side, in units of $\rho$, is therefore
\begin{equation}
D(y)=\frac{fV_{ce}R_--R_e-r}{\rho}=\Lambda-y+\ln y,
\label{eq:D}
\end{equation}
where the constant
\begin{equation}
\Lambda=\ln\frac{I_*}{I_h}-\mu-\frac{R_e}{\rho}
\label{eq:Lambda}
\end{equation}
is independent of the current. Equal sharing is stable for $D<0$ and unstable for $D>0$.

The derivative $dD/dy=1/y-1$ is positive for $y<1$ and negative for $y>1$. Hence $D$ has its maximum $\Lambda-1$ at $y=1$, and it tends to $-\infty$ both as $y\to0$ and as $y\to\infty$. For $\Lambda<1$ there is no threshold. For $\Lambda>1$ there are two zeros, one on each side of $y=1$, and equal sharing is unstable between them. Raising the current from zero lowers $y$ from infinity, so the zero met first is the one above unity:
\begin{equation}
y_c-\ln y_c=\Lambda,\qquad y_c>1,\qquad I_c=\frac{I_h}{y_c}.
\label{eq:yc}
\end{equation}
More ballast lowers $\Lambda$, hence lowers $y_c$ and raises $I_c$.

For $I\le I_h$ the function $D$ increases with current. Equal sharing is therefore stable at all currents up to a chosen $I_{\max}\le I_h$ when $D<0$ at $I_{\max}$, that is, when
\begin{equation}
R_e>\rho\left(\ln\frac{I_*}{I_{\max}}-\mu-\frac{I_h}{I_{\max}}\right).
\label{eq:design}
\end{equation}
At $I_{\max}=I_h$ this is the condition $\Lambda<1$. In this model a ballast larger than
\begin{equation}
R_e^*=\rho\left(\ln\frac{I_*}{I_h}-\mu-1\right)
\label{eq:Rstar}
\end{equation}
thus removes the threshold altogether.

\subsection*{Step 7: the state beyond the threshold}

Take $\Lambda>1$ and $I\le I_h$, and allow a finite imbalance:
\begin{equation}
I_1=I(1+x),\qquad I_2=I(1-x),\qquad -1<x<1.
\label{eq:x}
\end{equation}
Equation \eqref{eq:heatplus} contains no $x$, so the mean temperature relaxes to the same value $T$ as before. We set $T_+=T$, which gives $T_1=T+T_-$ and $T_2=T-T_-$. By \eqref{eq:model}, the temperature coefficients of the two fingers are $f-(k/q)\ln(1\pm x)$, where $f$ is the value at the mean current $I$. Half the difference of the two equations \eqref{eq:kvl} is then $\Phi(x,T_-)=0$, with
\begin{equation}
\Phi=\frac{k}{2q}\bigl[T_1\ln(1+x)-T_2\ln(1-x)\bigr]-fT_-+R_eIx.
\label{eq:Phi}
\end{equation}
At fixed positive temperatures, $\Phi$ increases with $x$ from $-\infty$ to $+\infty$. Each temperature imbalance therefore determines one current imbalance.

In a steady state, \eqref{eq:heatminus} requires $T_-=V_{ce}R_-Ix$. The square bracket in \eqref{eq:Phi} equals $2T\operatorname{artanh}x+T_-\ln(1-x^2)$. Inserting these expressions and using \eqref{eq:terms} and \eqref{eq:D} gives
\begin{equation}
\Phi(x,V_{ce}R_-Ix)=\rho Ix\,\bigl[S(x)-D(y)\bigr],
\label{eq:reduced}
\end{equation}
where
\begin{equation}
S(x)=(y+\mu)\left(\frac{\operatorname{artanh}x}{x}-1\right)+\frac12\ln(1-x^2).
\label{eq:S}
\end{equation}
The root $x=0$ of \eqref{eq:reduced} is equal sharing, and the unequal steady states are the solutions of $S(x)=D(y)$. The power series of the inverse hyperbolic tangent and of the logarithm give, for $|x|<1$,
\begin{equation}
S(x)=\sum_{n=1}^{\infty}\left(\frac{y+\mu}{2n+1}-\frac{1}{2n}\right)x^{2n}.
\label{eq:series}
\end{equation}
Since $y\ge1$ and $\mu\ge1$, the $n$th coefficient is at least $(2n-1)/[2n(2n+1)]$. These lower bounds are positive and their sum diverges, so $S$ rises monotonically from zero to infinity as $x$ goes from 0 to 1. Below $I_c$, where $D<0$, no unequal steady state exists. For $I_c<I\le I_h$, where $D>0$, there is one pair $x=\pm x_s$, whose members differ by the exchange of the two fingers.

To test their stability, write $T_-=V_{ce}R_-I\xi$, which turns \eqref{eq:heatminus} into
\begin{equation}
R_-C\,\frac{d\xi}{dt}=x-\xi.
\label{eq:xi}
\end{equation}
Because $\Phi(x,T_-)=0$ and $\Phi$ increases with its first argument, $x-\xi$ has the sign opposite to that of $\Phi(\xi,T_-)$. For $0<\xi<1$, equation \eqref{eq:reduced} shows that this is the sign of $D-S(\xi)$. Hence $\xi$ grows when it is below $x_s$ and shrinks when it is above $x_s$. The unequal state is stable, and by symmetry so is its mirror image. The sign of the initial temperature imbalance selects the finger that takes the larger current.

Just above the threshold, the first term of \eqref{eq:series} balances the first-order expansion $D\simeq(y_c-1)(I-I_c)/I_c$. To leading order in $I-I_c$,
\begin{equation}
x_s^2\simeq\frac{6\,(y_c-1)}{2(y_c+\mu)-3}\;\frac{I-I_c}{I_c}.
\label{eq:sqrt}
\end{equation}
The imbalance thus starts from zero and grows as the square root of the excess current.

\subsection*{Numerical illustration: a trench-isolated pair on bonded silicon}

Consider a model pair of rectangular silicon islands on a buried oxide, each surrounded by an oxide-filled trench, with one long side facing the other island. We assume an island length $a=20$~$\mu$m, width $b=5$~$\mu$m and height $h=2$~$\mu$m. We also assume a buried-oxide thickness $d=1$~$\mu$m, a trench width $w=1$~$\mu$m and an oxide thermal conductivity $\kappa=1.4$~W/(m\,K). In the model the handle wafer and the silicon outside the trenches are at $T_0=300$~K, the top surface is adiabatic, and heat crosses each oxide wall along its normal. Fourier's law then gives each wall a conductance equal to $\kappa$ times its area divided by its thickness. The floor and the three outer walls lead to the sink and the fourth wall leads to the other island, so
\begin{equation}
G_0=\kappa\left[\frac{ab}{d}+\frac{h(a+2b)}{w}\right],\qquad
G_t=\kappa\,\frac{ha}{w}.
\label{eq:geometry}
\end{equation}
These are $G_0=0.224$~mW/K and $G_t=0.0560$~mW/K. Equation \eqref{eq:selfmut} gives $R_{\mathrm{self}}=3.72$~K/mW and $R_{\mathrm{mut}}=0.744$~K/mW. Hence $R_+=4.46$~K/mW, $R_-=2.98$~K/mW and $\mu=1.50$.

For the junctions we assume $I_*=200$~A. We set the model's constant activation energy equal to the compiled band gap of silicon at $T_0$, $E_g=1.12$~eV (listed by Wing 2021). The pair is operated at $V_{ce}=3$~V with $R_e=2$~$\Omega$ per finger. All the results below belong to this model and its assumed parameters.

The scales \eqref{eq:scales} are $\rho=0.769$~$\Omega$ and $I_h=33.6$~mA, and \eqref{eq:Lambda} gives $\Lambda=4.59$. This exceeds 1, so a threshold exists. The root of \eqref{eq:yc} is $y_c=6.46$, and the threshold current per finger is
\begin{equation}
I_c=5.20\ \mathrm{mA}.
\label{eq:result}
\end{equation}
At this current both junctions are at $T=370$~K and $f=0.910$~mV/K. The base voltage is $V_b=0.794$~V, which is below $V_{ce}$, so the collector junctions are reverse biased as premise 2 requires. The left side of \eqref{eq:threshold} is 8.12~$\Omega$. The right side is the ballast of 2~$\Omega$ plus the junction resistance of 6.12~$\Omega$, which gives the same total. Without ballast the threshold would be 3.56~mA. With the ballast in place but the base voltage fixed, the common mode would become unstable at $L_+=1$, which is reached at 2.63~mA per finger.

Now drive the pair at a mean current $I=6$~mA, which lies between $I_c$ and $I_h$. Equal sharing would put both junctions at 380~K, but its gain is $L_-=1.07$, so it is unstable. Solving $S(x)=D(y)$ with $y=5.60$ and $D=0.715$ gives $x_s=0.554$. The hot finger carries 9.32~mA at 410~K and the cool finger carries 2.68~mA at 351~K, both at a base voltage of 0.786~V. By \eqref{eq:design}, a ballast above 2.55~$\Omega$ per finger restores stable equal sharing up to this current, and by \eqref{eq:Rstar} a ballast above 4.76~$\Omega$ removes the threshold of the model pair.